# Which current directions give an out-of-plane damping-like torque at WTe2/permalloy?: test program

```python
"""
Result under test: at an interface whose only symmetry is the mirror x -> -x
(z is the interface normal), the constant C in the torque C m x (z x m) is
allowed for a field along x (normal to the mirror plane) and forbidden for a
field along y (within it). Even-in-m terms like sin(2 phi) survive for y.

Model: H = eps(k) + w(k).sigma - J m.sigma
  m      unit vector of the magnet's spin, phi its in-plane angle from x
  w      spin-orbit field: alpha (Rashba), beta (kx sigma_z, mirror-allowed),
         delta (ky sigma_z, mirror-breaking, used only as a control)
  Gamma  momentum relaxation rate times hbar; (1-eta)*Gamma is the spin rate
  S      field-induced density of <sigma>; torque on the magnet = J m x S
  C      computed as the out-of-plane torque averaged over phi for in-plane m;
         beyond first order in w the coefficient changes when m is tilted
Energies in eV, lengths in angstrom; responses are per unit force on electrons.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import expit

KB = const.k / const.e
LAT_A, LAT_B = 3.5, 6.3
HOP_X, HOP_Y = 0.5, 0.3
MU, J_EX, GAMMA, ETA = -0.9, 0.2, 0.06, 2.0 / 3.0
ALPHA, BETA = 0.3, 0.1
TEMP = 300.0
SOC = (ALPHA, BETA, 0.0)
N_K = 200
angles_k = 2 * np.pi * np.arange(N_K) / N_K
GX, GY = np.meshgrid(angles_k, angles_k, indexing="ij")


def cross(u, v):
    return np.array([u[1] * v[2] - u[2] * v[1],
                     u[2] * v[0] - u[0] * v[2],
                     u[0] * v[1] - u[1] * v[0]])


def k_mean(field):
    return field.mean(axis=(-2, -1))


def energy(X, Y):
    return -2 * HOP_X * np.cos(X) - 2 * HOP_Y * np.cos(Y)


def fermi(e, temp):
    return expit(-(e - MU) / (KB * temp))


def spin_orbit(X, Y, soc):
    """Spin-orbit field and its derivatives with respect to kx and ky."""
    al, be, de = soc
    sx, sy = np.sin(X) / LAT_A, np.sin(Y) / LAT_B
    cx, cy, zero = np.cos(X), np.cos(Y), 0 * X
    w = np.array([al * sy, -al * sx, be * sx + de * sy])
    return w, (np.array([zero, -al * cx, be * cx]),
               np.array([al * cy, zero, de * cy]))


def equilibrium_slopes(m, X, Y, soc, temp):
    """Total field B, w, and k-derivatives of the equilibrium spin."""
    w, dw = spin_orbit(X, Y, soc)
    B = w - J_EX * m.reshape((3,) + (1,) * np.ndim(X))
    size = np.sqrt((B * B).sum(axis=0))
    n = B / size
    e = energy(X, Y)
    f_lo, f_up = fermi(e - size, temp), fermi(e + size, temp)
    g_lo = -f_lo * (1 - f_lo) / (KB * temp)
    g_up = -f_up * (1 - f_up) / (KB * temp)
    vel = (2 * HOP_X * LAT_A * np.sin(X), 2 * HOP_Y * LAT_B * np.sin(Y))
    slopes = []
    for v, dB in zip(vel, dw):
        dsize = (n * dB).sum(axis=0)
        dn = (dB - n * dsize) / size
        dp = g_lo * (v - dsize) - g_up * (v + dsize)
        slopes.append(-dp * n - (f_lo - f_up) * dn)
    return B, w, slopes


def precession_inverse(B, R):
    """Solve 2 B x r - GAMMA r = R."""
    b = 2 * B
    top = GAMMA * R + cross(b, R) + b * (b * R).sum(axis=0) / GAMMA
    return -top / (GAMMA**2 + (b * b).sum(axis=0))


def torque(m, soc=SOC, temp=TEMP, eta=ETA):
    """Torque per area for force along x and y, and the spin-balance value."""
    B, w, slopes = equilibrium_slopes(m, GX, GY, soc, temp)
    f = fermi(energy(GX, GY), temp)
    weight = f * (1 - f)
    weight = weight / weight.mean()
    unit = np.eye(3)
    columns = [precession_inverse(B, u.reshape(3, 1, 1)) for u in unit]
    returned = np.array([k_mean(weight * c) for c in columns]).T
    direct, balance = [], []
    for slope in slopes:
        bare = precession_inverse(B, slope)
        S = np.linalg.solve(unit + GAMMA * eta * returned, k_mean(bare))
        back = sum(S[j] * columns[j] for j in range(3))
        dr = bare - GAMMA * eta * weight * back
        direct.append(J_EX * np.cross(m, S))
        balance.append(k_mean(cross(w, dr)) - GAMMA * (1 - eta) * S / 2)
    cell = LAT_A * LAT_B
    return np.array(direct) / cell, np.array(balance) / cell


def source_vectors(soc, temp=TEMP):
    """Polarization-weighted slope of the spin-orbit field, per area."""
    e = energy(GX, GY)
    p = fermi(e - J_EX, temp) - fermi(e + J_EX, temp)
    dw = spin_orbit(GX, GY, soc)[1]
    return p.mean(), [k_mean(p * d) / (LAT_A * LAT_B) for d in dw]


def first_order_factors(eta):
    rate = GAMMA * (1 - eta)
    den = GAMMA * (4 * J_EX**2 + rate**2)
    return 2 * J_EX * rate / den, 4 * J_EX**2 / den


N_PHI = 12
PHI = 2 * np.pi * np.arange(N_PHI) / N_PHI


def angular_scan(soc=SOC, temp=TEMP):
    """Out-of-plane torque at each in-plane angle; columns: force x, y."""
    return np.array([torque(np.array([np.cos(p), np.sin(p), 0.0]),
                            soc, temp)[0][:, 2] for p in PHI])


# Mirror projection of an arbitrary linear spin response s_i = chi_ia E_a.
rng = np.random.default_rng(4)
chi = rng.normal(size=(3, 3))
mirror_x = np.diag([-1.0, 1.0, 1.0])
mirror_y = np.diag([1.0, -1.0, 1.0])


def project(tensor, op):
    return (tensor + np.linalg.det(op) * op @ tensor @ op.T) / 2


chi_one = project(chi, mirror_x)
chi_two = project(chi_one, mirror_y)
assert abs(chi_one[2, 0]) > 1e-3 and abs(chi_one[2, 1]) < 1e-14
assert abs(chi_two[2, 0]) < 1e-14
assert abs(project(chi, np.diag([-1.0, -1.0, 1.0]))[2, 0]) < 1e-14

# Linear response against density-matrix evolution in a small finite field.
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
m_tilt = np.array([0.5, 0.6, np.sqrt(1 - 0.25 - 0.36)])
X0, Y0 = 1.1, 0.7


def hamiltonian(X, Y):
    kx_like, ky_like = np.sin(X) / LAT_A, np.sin(Y) / LAT_B
    H = energy(X, Y) * np.eye(2) + ALPHA * ky_like * pauli[0]
    H = H + kx_like * (BETA * pauli[2] - ALPHA * pauli[1])
    return H - J_EX * np.einsum("i,ijk->jk", m_tilt, pauli)


def equilibrium_matrix(H):
    val, vec = np.linalg.eigh(H)
    return (vec * fermi(val, TEMP)) @ vec.conj().T


def driven_spin(force):
    t_end = 25 / GAMMA

    def rate(t, y):
        rho = y.reshape(2, 2)
        H = hamiltonian(X0 + LAT_A * force * (t - t_end), Y0)
        change = -1j * (H @ rho - rho @ H)
        return (change - GAMMA * (rho - equilibrium_matrix(H))).ravel()

    start = equilibrium_matrix(hamiltonian(X0 - LAT_A * force * t_end, Y0))
    sol = solve_ivp(rate, (0, t_end), start.astype(complex).ravel(),
                    method="DOP853", rtol=1e-10, atol=1e-12)
    rho = sol.y[:, -1].reshape(2, 2)
    return np.array([np.trace(s @ rho).real for s in pauli])


small_force = 5e-6
evolved = (driven_spin(small_force) - driven_spin(-small_force))
evolved = evolved / (2 * small_force)
B0, _, slope0 = equilibrium_slopes(m_tilt, np.array(X0), np.array(Y0),
                                   SOC, TEMP)
linear = precession_inverse(B0, slope0[0])
err_evolution = np.linalg.norm(evolved - linear) / np.linalg.norm(linear)
# The remaining difference is the cubic response to the finite field.
assert err_evolution < 3e-3

# Mirror covariance of the computed torque, and the spin balance.
axial = np.linalg.det(mirror_x) * mirror_x
t_here, t_balance = torque(m_tilt)
t_image = torque(axial @ m_tilt)[0]
scale = np.abs(t_here).max()
assert np.allclose(-t_image[0], axial @ t_here[0], rtol=0, atol=1e-10 * scale)
assert np.allclose(t_image[1], axial @ t_here[1], rtol=0, atol=1e-10 * scale)
assert np.allclose(t_here, t_balance, rtol=0, atol=1e-5 * scale)

# First-order law, even and odd parts separately, at three spin rates.
weak = tuple(0.003 * s for s in SOC)
_, G_weak = source_vectors(weak)
err_law = 0.0
for eta in (0.0, ETA, 0.9):
    plus, minus = torque(m_tilt, weak, eta=eta)[0], \
        torque(-m_tilt, weak, eta=eta)[0]
    damp, fieldlike = first_order_factors(eta)
    for i, G in enumerate(G_weak):
        g_cross = np.cross(G, m_tilt)
        pairs = ((plus[i] + minus[i], 2 * damp * np.cross(m_tilt, g_cross)),
                 (plus[i] - minus[i], 2 * fieldlike * g_cross))
        for found, law in pairs:
            err = np.linalg.norm(found - law) / np.linalg.norm(law)
            err_law = max(err_law, err)
assert err_law < 1e-3

# Angular content at full spin-orbit strength, with two controls.
scan = angular_scan()
C = scan.mean(axis=0)
cos2 = 2 * (scan * np.cos(2 * PHI)[:, None]).mean(axis=0)
sin2 = 2 * (scan * np.sin(2 * PHI)[:, None]).mean(axis=0)
even = (scan + np.roll(scan, N_PHI // 2, axis=0)) / 2
tiny = 1e-9 * np.abs(scan).max()
assert abs(C[0]) > 1e5 * tiny and abs(C[1]) < tiny
assert abs(sin2[0]) < tiny and abs(cos2[1]) < tiny
assert abs(sin2[1]) > 1e-4 * abs(C[0])
assert abs(even[0, 1]) < tiny and abs(even[N_PHI // 4, 1]) < tiny
C_no_beta = angular_scan((ALPHA, 0.0, 0.0)).mean(axis=0)
C_broken = angular_scan((ALPHA, BETA, 0.05)).mean(axis=0)
assert abs(C_no_beta[0]) < tiny
assert abs(C_broken[1]) > 1e-3 * abs(C[0])

# Worked example in device units; the force on an electron is -e E.
field_MV_cm = 0.001
field_SI = field_MV_cm * 1e8
force = -field_SI * 1e-10
to_SI = const.e / 1e-20
polarization, G_full = source_vectors(SOC)
damp, fieldlike = first_order_factors(ETA)
C_law = damp * G_full[0][2]
ms, t_py, t_w = 8e5, 60.0, 50.0
rho_w, rho_py = 4e-4, 5e-5
oxide, kappa = 3000.0, 1.4
to_uT = to_SI / (ms * t_py * 1e-10) * 1e6
B_eff = force * C[0] * to_uT
conductivity = force * C[0] * to_SI / field_SI * 2 * const.e / const.hbar / 100
sheet_w = field_SI * t_w * 1e-10 / (rho_w * 1e-2)
sheet_py = field_SI * t_py * 1e-10 / (rho_py * 1e-2)
oersted = const.mu_0 * sheet_w / 2 * 1e6
heating = field_SI * (sheet_w + sheet_py) * oxide * 1e-10 / kappa
C_hot = angular_scan(temp=TEMP + heating).mean(axis=0)[0]
tilt = 2.0
v_max = 2 * HOP_X * LAT_A
drift = abs(force) * v_max / (GAMMA * KB * TEMP)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough, regime of a WTe2/permalloy bilayer)")
show("lattice period along x", LAT_A, "angstrom")
show("lattice period along y", LAT_B, "angstrom")
show("hopping along x", HOP_X, "eV")
show("hopping along y", HOP_Y, "eV")
show("chemical potential", MU, "eV")
show("exchange J", J_EX, "eV")
show("Rashba alpha", ALPHA, "eV angstrom")
show("mirror-allowed beta", BETA, "eV angstrom")
show("momentum rate Gamma", GAMMA, "eV")
show("spin rate Gamma_s", GAMMA * (1 - ETA), "eV")
show("temperature", TEMP, "K")
show("electric field", field_MV_cm, "MV/cm")
show("permalloy magnetization", ms, "A/m")
show("permalloy thickness", t_py, "angstrom")
show("WTe2 thickness", t_w, "angstrom")
show("WTe2 resistivity", rho_w, "ohm cm")
show("permalloy resistivity", rho_py, "ohm cm")
show("oxide thickness under device", oxide, "angstrom")
show("oxide heat conductivity", kappa, "W/(m K)")
print("RESULTS (C per unit force, in 1/angstrom)")
show("spin polarization per cell", polarization)
show("G_z for E along x", G_full[0][2], "eV/angstrom")
show("G_z for E along y", G_full[1][2], "eV/angstrom")
show("damping-like factor", damp, "1/eV")
show("field-like factor", fieldlike, "1/eV")
show("C, E along x, first order", C_law, "1/angstrom")
show("C, E along x, full", C[0], "1/angstrom")
show("|C_y/C_x| below 1e-9 (1 = yes)", float(abs(C[1] / C[0]) < 1e-9))
show("C_y/C_x with mirror broken, delta=0.05 eV A", C_broken[1] / C[0])
show("torque per area, E along x", force * C[0], "eV/angstrom^2")
show("effective field along m x z, E along x", B_eff, "microtesla")
show("torque conductivity", conductivity, "(hbar/2e)/(ohm cm)")
print("CHECKS AND NEGLECTED EFFECTS")
show("time evolution vs linear response", err_evolution, "relative", 2)
show("worst error of first-order law", err_law, "relative", 2)
show("higher spin-orbit orders, C/C_first - 1", C[0] / C_law - 1, "", 3)
show("cos(2 phi) term for E_x, over C_x", cos2[0] / C[0], "", 3)
show("sin(2 phi) term for E_y, over C_x", sin2[1] / C[0], "", 3)
show("current misalignment assumed", tilt, "degree")
show("leak into E_y geometry, over C_x", np.sin(np.radians(tilt)), "", 3)
show("Oersted field (torque odd in m)", oersted, "microtesla", 3)
show("steady Joule heating", heating, "K", 3)
show("change of C by heating", C_hot / C[0] - 1, "relative", 2)
show("drift energy over kT", drift, "", 2)
show("field drop per cell over 2J", abs(force) * LAT_A / (2 * J_EX), "", 2)
show("Gamma over band filling depth",
     GAMMA / (MU + 2 * HOP_X + 2 * HOP_Y), "", 2)
print("checks complete")
```

Running it gives:

```
INPUTS (rough, regime of a WTe2/permalloy bilayer)
lattice period along x: 3.5 angstrom
lattice period along y: 6.3 angstrom
hopping along x: 0.5 eV
hopping along y: 0.3 eV
chemical potential: -0.9 eV
exchange J: 0.2 eV
Rashba alpha: 0.3 eV angstrom
mirror-allowed beta: 0.1 eV angstrom
momentum rate Gamma: 0.06 eV
spin rate Gamma_s: 0.02 eV
temperature: 300 K
electric field: 0.001 MV/cm
permalloy magnetization: 8e+05 A/m
permalloy thickness: 60 angstrom
WTe2 thickness: 50 angstrom
WTe2 resistivity: 0.0004 ohm cm
permalloy resistivity: 5e-05 ohm cm
oxide thickness under device: 3000 angstrom
oxide heat conductivity: 1.4 W/(m K)
RESULTS (C per unit force, in 1/angstrom)
spin polarization per cell: 0.112
G_z for E along x: 0.000339 eV/angstrom
G_z for E along y: 0 eV/angstrom
damping-like factor: 0.8313 1/eV
field-like factor: 16.63 1/eV
C, E along x, first order: 0.0002818 1/angstrom
C, E along x, full: 0.0003275 1/angstrom
|C_y/C_x| below 1e-9 (1 = yes): 1
C_y/C_x with mirror broken, delta=0.05 eV A: 0.244
torque per area, E along x: -3.275e-09 eV/angstrom^2
effective field along m x z, E along x: -10.93 microtesla
torque conductivity: -15.94 (hbar/2e)/(ohm cm)
CHECKS AND NEGLECTED EFFECTS
time evolution vs linear response: 2.9e-05 relative
worst error of first-order law: 5.3e-06 relative
higher spin-orbit orders, C/C_first - 1: 0.162
cos(2 phi) term for E_x, over C_x: -0.0974
sin(2 phi) term for E_y, over C_x: -0.116
current misalignment assumed: 2 degree
leak into E_y geometry, over C_x: 0.0349
Oersted field (torque odd in m): 78.5 microtesla
steady Joule heating: 28.4 K
change of C by heating: 9.9e-05 relative
drift energy over kT: 0.023
field drop per cell over 2J: 8.7e-05
Gamma over band filling depth: 0.086
checks complete
```
